WATER FILM HELD BY A DISSOLVED IONIC RESIDUE
A guided error hunt on a copper pad

1. The pad and the question

A copper pad carries a dry, crystalline flux residue with a loading of γ = 0.001 mol/m², counted in formula units. The residue is a model of ammonium chloride. Each formula unit NH₄Cl dissolves into one NH₄⁺ and one Cl⁻, so the number of ions per formula unit is i = 2.

Two parameters of the model are assumed. At saturation the solution holds s = 0.15 mol of salt per mol of water, and liquid water has the molar volume Vw = 18 cm³/mol. The film thicknesses below are therefore results of the model.

The pad first comes to equilibrium at a relative humidity RH₁ = 0.6. The chamber is then raised to RH₂ = 0.9, and the pad comes to equilibrium again. The temperature is 298 K throughout.

Question: how much water does the pad take up between the two equilibria?

Conventions and premises:

• RH is a fraction: the water vapour pressure divided by the saturation pressure over flat, pure water at the pad temperature.
• The thickness h is the volume of water per pad area. The volume of the salt is not counted.
• The vapour is an ideal gas. The solution is ideal, and the salt in it is fully dissociated, so each ion counts as one solute particle.
• The crystal contains no water, and it can dissolve and form again freely. Equilibrium therefore includes equilibrium with the crystal.
• Copper is an inert support. Water is held by the solution alone, and no salt leaves the pad.
• Interface energies, film curvature and the effect of pressure on the liquid are left out.

2. A wrong attempt

WARNING: the following attempt is wrong, and so is its answer. Read it as a suspect's statement.

Line A. Let n be the moles of water per area. The dissolved residue supplies iγ moles of ions per area. In an ideal solution the activity of water equals its mole fraction, and equilibrium with the vapour sets that activity equal to RH:

n/(n + iγ) = RH

Line B. Solving for n and multiplying by Vw gives

n = iγ RH/(1 − RH)
h = iγVw RH/(1 − RH)

Line C. At the first humidity the film is

h(RH₁) = 54 nm

Line D. At the second humidity the film is

h(RH₂) = 324 nm

Line E. The uptake is the difference:

h(RH₂) − h(RH₁) = 270 nm (WRONG)

Pause and predict. The algebra from Line A to Line B is sound. Which stated property of the salt has the attempt never used?

It is the saturation ratio s. The attempt puts the whole residue into solution at both humidities without asking whether the water can hold it.

3. The symptom

Test the two films by their composition. Dividing the loading by the moles of water from Line B gives the salt-to-water ratio that the vapour demands:

q(RH) = γ/n = (1 − RH)/(i RH)

At RH₂ the ratio is 0.0556, which lies below the saturation ratio 0.15. That film can hold its salt.

At RH₁ the ratio is 0.333, more than twice the saturation ratio. The supposed film is supersaturated, although the premises allow the crystal to form. It cannot be the equilibrium state.

Pause and predict. Suppose the pad were cleaned until half the residue was left. Would the film at RH₁ then drop below saturation?

It would not. The loading γ has cancelled from q. Half the residue calls for half the water, and the composition stays the same. The concentration per volume of water shows the same cancellation:

c = γ/h = (1 − RH)/(i Vw RH)

At RH₂ this is 3090 mol/m³ for any loading that is fully dissolved. Cleaning the pad thins the film at that humidity, but it does not dilute it.

4. The faulty line

The fault is Line C. It applies the formula at a humidity where its premise, a fully dissolved residue, does not hold.

Line D uses the same formula correctly, because its film is below saturation. Line E then subtracts a film that does not exist from one that does.

To repair the attempt we need the humidity that separates the two cases, and we need the amount of water below it.

5. The mended derivation

Step 1. Find the dividing humidity.

Pause and predict. The ratio q falls as RH rises. What condition on q marks the lowest humidity at which the residue can be fully dissolved at equilibrium?

The condition is q = s. Call the humidity at which it holds RH*, the deliquescence humidity. From

(1 − RH*)/(i RH*) = s

it follows that

RH* = 1/(1 + i s) = 0.769

The two chamber settings lie on opposite sides of this value: RH₁ < RH* < RH₂.

Step 2. Let the dissolved amount vary.

The wrong attempt fixed the dissolved amount at γ. Now let m be the dissolved moles of salt per area, with 0 ≤ m ≤ γ. The remainder, γ − m, is crystal.

For an ideal solution the Gibbs energy per area is

G = n μw⁰ + m μs⁰ + RT [ n ln(n/(n + im)) + im ln(im/(n + im)) ]

Here R is the gas constant, T is the temperature and μw⁰ is the chemical potential of pure liquid water. The constant μs⁰ belongs to the salt and includes the fixed proportions in which its ions occur.

Pause and predict. Differentiate G with respect to n and then with respect to m. Which terms survive?

The derivatives of the denominators cancel against the derivatives of the numerators. What remains is

water: μw = μw⁰ + RT ln(n/(n + im))
salt: μs = μs⁰ + iRT ln(im/(n + im))

Step 3. Bring the water into equilibrium with the vapour.

The chemical potential of the vapour is μw⁰ + RT ln RH. Equating it to μw gives

n/(n + im) = RH
n = im RH/(1 − RH)

This is Line A with m in place of γ. The fraction of ions in the solution is then im/(n + im) = 1 − RH, and the salt has the chemical potential

μs = μs⁰ + iRT ln(1 − RH)

Step 4. Compare the solution with the crystal.

At saturation the dissolved salt and the crystal have equal chemical potentials. The saturated solution is in equilibrium with vapour at RH*, so the potential of the crystal is

μc = μs⁰ + iRT ln(1 − RH*)

The vapour supplies water at a fixed chemical potential. The quantity that equilibrium minimises is therefore the Gibbs energy of the pad minus n times the potential of the vapour. Measure it from the dry crystal and call it ΔΩ. Since G = nμw + mμs and the water is in equilibrium with the vapour, the water terms cancel:

ΔΩ = m(μs − μc) = m iRT ln[(1 − RH)/(1 − RH*)]

Pause and predict. ΔΩ is proportional to m. Where can its minimum lie when the logarithm is not zero?

It lies at one end of the range 0 ≤ m ≤ γ. The sign of the logarithm decides which end:

• RH > RH*: the logarithm is negative, so m = γ. The whole residue dissolves.
• RH < RH*: the logarithm is positive, so m = 0. The whole residue is crystalline.
• RH = RH*: the logarithm is zero, so every m from 0 to γ has the same ΔΩ. Crystal and saturated solution coexist.

For the two chamber settings, the change per mole of dissolved salt is

at RH₁: ΔΩ/m = 2730 J/mol
at RH₂: ΔΩ/m = −4140 J/mol

The first value is positive and the second is negative. The pad is dry at RH₁ and carries a fully dissolved residue at RH₂.

Step 5. Write the film thickness with its condition.

h = 0 for RH < RH*
h = iγVw RH/(1 − RH) for RH > RH*

The formula of the wrong attempt survives in the second line. What it lacked was the condition beside it.

Step 6. Answer the question.

The first film has zero thickness. The second has the thickness found in Line D. The uptake is

h(RH₂) − 0 = 324 nm

This is the volume of water taken up per pad area.

6. A check along the path

The same uptake can be collected piece by piece while the humidity rises.

Pause and predict. Between RH₁ and RH* the film has zero thickness. What must happen at RH* so that the final thickness is still reached?

The film must jump. When the last crystal has dissolved at RH*, each mole of salt has taken up 1/s moles of water, so the jump is

h* = γVw/s = 120 nm

Above RH* the film grows with the slope

dh/dRH = iγVw/(1 − RH)²

Integrating this slope from RH* to RH₂ adds 204 nm. The jump and the growth together give 324 nm, in agreement with Step 6.

The wrong attempt corresponds to integrating the slope all the way from RH₁ to RH₂. It replaces the jump by a smooth rise that starts from a film already in place.

7. The size of the error

The wrong uptake is too small by the film that Line C invented:

missing water = h(RH₁) from Line C = 54 nm

Pause and predict. Will the relative error depend on the loading?

Divide the missing water by the correct uptake. The common factor iγVw cancels:

relative shortfall = [RH₁/(1 − RH₁)] · [(1 − RH₂)/RH₂]

For this pad the shortfall is 16.7 percent of the correct uptake. It is the same for every loading, because both films scale with γ.

The error in the initial film is of another kind. The attempt reports 54 nm of electrolyte on a pad that has none. An ionic path between neighbouring conductors through that film would be an invention as well.

The final film at RH₂ has no error from this slip. There the residue is fully dissolved, and Line D stands.

8. Try it yourself

Use the same pad, loading and temperature unless a problem changes them. Before each calculation, compare both humidities with RH*.

Problem 1. The dry pad is equilibrated at RH = 0.7 and then at RH = 0.8. Find the uptake and the relative shortfall that the slip would cause.

Answer. The first humidity is below RH* and the second is above it. The uptake is the whole second film, 144 nm. Subtracting the formula's value at the first humidity would give 60 nm, a shortfall of 58.3 percent. This is a larger relative error than in section 7.

Problem 2. The pad then goes from RH = 0.8 to RH = 0.9. Find the further uptake.

Answer. Both humidities are above RH*, so the residue is fully dissolved at both. Here the subtraction is correct and gives 180 nm.

Problem 3. Replace the residue by a second model salt with i = 2, the same loading and an assumed saturation ratio of 0.4 mol of salt per mol of water. Repeat the original step from RH₁ to RH₂.

Answer. The new deliquescence humidity is 1/(1 + i s) = 0.556, which is below RH₁. Both films now exist, and the uptake is 270 nm. This is the number that was wrong for the first salt. The formula has not changed, but its condition is now met at both ends.

Problem 4. At RH₂ the film of the original model salt may be at most 100 nm thick. Which loading is allowed?

Answer. RH₂ is above RH*, so the formula may be solved for the loading:

γ = h(1 − RH₂)/(i Vw RH₂) = 3.09 × 10⁻⁴ mol/m²

The concentration in this thinner film is still 3090 mol/m³, because the loading does not enter it.